**Adiabatic bubble collapse: energy result and corrections**

For a bubble starting at rest, the program tests the turning condition $P(1-v)=(v^{-n}-1)/n$, where $P$ is the far pressure divided by the initial gas pressure, $v$ is the final volume divided by the initial volume, and $n=\gamma-1$ with $\gamma$ the heat-capacity ratio. It asserts that direct integration of the wall motion reproduces the minimum radius, peak temperature and largest wall speed given by energy conservation. It also asserts, on sampled cases, that there is one inner turning point for $P>1$ and that, in a uniform-gas model, heat loss lowers the peak mean temperature for $\gamma<2$. A counterexample with $\gamma=2.5$ shows that this condition matters. For the example, the ideal result is 8.04 µm and 2672 K. Separate runs give peak mean temperatures of roughly 2000 K with modelled heat loss, 1633 K with trapped vapour and 2484 K with sound radiation. Heat loss reduces the minimum radius, and this stronger compression can make the centre of the gas hotter than in the ideal collapse, although the mean is cooler. The uniform-gas model does not resolve the centre. The other two effects increase the minimum radius. At ten times the real sound speed, the acoustic energy formula agrees with the energy missing from the gas to 0.4%, within the asserted 5%.

## Verification by program

```python
"""Adiabatic collapse of an ideal-gas bubble: energy result and its corrections.

Result under test: a bubble at rest at radius R_m, gas pressure p_m and
temperature T_0, in an incompressible liquid at far pressure p_0, turns at
    P (1 - v) = (v**(-n) - 1) / n,   T_max = T_0 v**(-n),   R_min = R_m v**(1/3)
with P = p_0/p_m, n = gamma - 1 and v = (R_min/R_m)**3.
Also tested: in a uniform-gas model, heat loss lowers the peak mean temperature
for gamma < 2; trapped vapour and sound radiation lower the peak too.
Units in the dynamics: micrometre, microsecond, pascal, kelvin; speeds are m/s.
The thermal layer is a model with thickness min(R/pi, sqrt(R*diffusivity/|U|)),
using gas properties at the wall temperature.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Chosen example and rough material properties
R_MAX = 50.0             # um
P_FAR = 1.0e5            # Pa
P_GAS = 5.0e3            # Pa, nitrogen at maximum radius
T_START = 298.0          # K
GAMMA = 1.4
DENSITY = 1000.0         # kg/m3
SOUND = 1500.0           # m/s
P_VAPOUR = 3.2e3         # Pa
CONDUCTIVITY = 0.026     # W/(m K)
TENSION = 0.072          # N/m
VISCOSITY = 0.9e-3       # Pa s
DRIVE_AMPLITUDE = 1.0e5  # Pa
DRIVE_FREQUENCY = 25.0e3 # Hz
VIBRATION_T = 3400.0     # K, nitrogen vibration
COVOLUME = 4.0e-5        # m3/mol
V_MAX = 4 * np.pi * R_MAX**3 / 3


def turning_volume(ratio, gamma, isothermal_to=1.0):
    """Volume ratio at turning; optional isothermal first part loses heat."""
    n = gamma - 1

    def balance(v):
        energy = 1 + n * (ratio * (1 - v) + np.log(isothermal_to))
        return energy - (isothermal_to / v)**n

    low = isothermal_to * (1 + n * ratio)**(-1 / n)
    high = min(isothermal_to, (isothermal_to**n / ratio)**(1 / gamma))
    return brentq(balance, low, high, xtol=1e-15, rtol=1e-13)


def peak_ratio(ratio, gamma, isothermal_to=1.0):
    v = turning_volume(ratio, gamma, isothermal_to)
    return (isothermal_to / v)**(gamma - 1)


def collapse(p_start=P_GAS, gamma=GAMMA, sound=np.inf, heat=False,
             tension=0.0, viscosity=0.0, drive=0.0):
    """Integrate the wall motion from rest to the first turning point."""
    inv_c = 0.0 if np.isinf(sound) else 1 / sound
    sig, mu = tension * 1e6, viscosity * 1e6
    k_gas = CONDUCTIVITY * 1e6
    gas_constant = p_start * V_MAX / T_START
    omega = 2 * np.pi * DRIVE_FREQUENCY * 1e-6

    def rates(t, y):
        R, U, T = y[:3]
        gas = p_start * (R_MAX / R)**3 * T / T_START
        flow = 0.0
        if heat:
            diffusivity = k_gas * (gamma - 1) * T_START / (gamma * gas)
            layer = min(R / np.pi,
                        np.sqrt(R * diffusivity / max(abs(U), 1e-12)))
            flow = 4 * np.pi * R**2 * k_gas * (T - T_START) / layer
        T_rate = -(gamma - 1) * (3 * T * U / R + flow / gas_constant)
        gas_rate = gas * (T_rate / T - 3 * U / R)
        wall = gas - 2 * sig / R - 4 * mu * U / R
        wall_rate = gas_rate + 2 * sig * U / R**2 + 4 * mu * U**2 / R**2
        far = P_FAR + drive * np.sin(omega * t)
        mach = U * inv_c
        force = ((1 + mach) * (wall - far) + R * inv_c * wall_rate) / DENSITY
        acc = ((force - 1.5 * U**2 * (1 - mach / 3))
               / ((1 - mach) * R + 4 * mu * inv_c / DENSITY))
        volume_acc = 4 * np.pi * (2 * R * U**2 + R**2 * acc)
        radiated = DENSITY * inv_c / (4 * np.pi) * volume_acc**2
        return [U, acc, T_rate, flow, radiated]

    def turning(t, y):
        return y[1]
    turning.terminal = True
    turning.direction = 1
    sol = solve_ivp(rates, (0, 40), [R_MAX, 0, T_START, 0, 0],
                    method="DOP853", rtol=1e-10,
                    atol=[1e-9, 1e-9, 1e-9, 10, 10],
                    events=turning, dense_output=True)
    assert sol.status == 1
    end = sol.y_events[0][0]
    t_end = sol.t_events[0][0]
    # Sample densely towards the turning point, where changes are fastest
    times = t_end * (1 - np.linspace(1, 0, 6000)**3)
    path = sol.sol(times)
    work = P_FAR * (V_MAX - 4 * np.pi * end[0]**3 / 3)
    stored = gas_constant * (end[2] - T_START) / (gamma - 1)
    return dict(R=end[0], T=max(end[2], path[2].max()), T_turn=end[2],
                speed=-path[1].min(), time=t_end, heat=end[3],
                radiated=end[4], work=work, stored=stored)


# Energy result for the example
n = GAMMA - 1
ratio = P_FAR / P_GAS
v_min = turning_volume(ratio, GAMMA)
R_min = R_MAX * v_min**(1 / 3)
T_peak = T_START * v_min**(-n)
T_bound = T_START * (1 + n * ratio)
R_bound = R_MAX * (1 + n * ratio)**(-1 / (3 * n))
c_fast = ((1 + n * ratio) / GAMMA)**(1 / n)
speed_max = np.sqrt(2 * P_FAR / (3 * DENSITY)
                    * (c_fast - 1 - c_fast * (c_fast**n - 1) / (n * ratio)))

# Liquid kinetic energy from the velocity field
shell, _ = quad(lambda r: 0.5 * DENSITY * (4 * 7 / r**2)**2
                * 4 * np.pi * r**2, 2, np.inf)
assert abs(shell / (2 * np.pi * DENSITY * 2**3 * 7**2) - 1) < 1e-8

# Equation of motion against the energy result
ideal = collapse()
assert abs(ideal["R"] / R_min - 1) < 1e-6
assert abs(ideal["T"] / T_peak - 1) < 1e-6
assert abs(ideal["speed"] / speed_max - 1) < 1e-4
assert T_peak < T_bound and R_min > R_bound

# One inner turning point for P > 1, none for P < 1
for gamma in (1.1, 1.4, 5 / 3):
    for test_ratio in (0.5, 0.9, 1.2, 3.0, 20.0, 80.0):
        low = 0.5 * (1 + (gamma - 1) * test_ratio)**(-1 / (gamma - 1))
        v = np.geomspace(low, 1 - 1e-5, 20000)
        h = test_ratio * (1 - v) - (v**(1 - gamma) - 1) / (gamma - 1)
        crossings = np.count_nonzero(np.diff(np.sign(h)))
        assert crossings == (1 if test_ratio > 1 else 0)

# Strong-collapse limit
gaps = [1 - peak_ratio(p, GAMMA) / (1 + n * p) for p in (5, 20, 100)]
assert gaps[0] > gaps[1] > gaps[2] > 0 and gaps[2] < 1e-3

# Heat loss lowers the peak mean temperature when gamma < 2, despite the deeper
# collapse; the centre of a non-uniform gas can still get hotter
for gamma in (1.2, 1.4, 5 / 3, 1.9):
    for test_ratio in (2.0, 5.0, 20.0):
        assert 1 / turning_volume(test_ratio, gamma) > test_ratio
        peaks = [peak_ratio(test_ratio, gamma, s) for s in (1, 0.99, 0.9, 0.7)]
        assert np.all(np.diff(peaks) < 0)
# The condition on gamma matters: here a small loss raises the peak
assert 1 / turning_volume(20, 2.5) < 20
assert peak_ratio(20, 2.5, 0.99) > peak_ratio(20, 2.5)

# Peak temperature grows with gamma and with the pressure ratio
for test_ratio in (1.5, 5, 20):
    assert np.all(np.diff([peak_ratio(test_ratio, g)
                           for g in (1.15, 1.25, 1.4, 5 / 3)]) > 0)
assert np.all(np.diff([peak_ratio(p, GAMMA) for p in (1.5, 3, 10, 30)]) > 0)

# Conductive loss
hot = collapse(heat=True)
assert abs((hot["stored"] + hot["heat"]) / hot["work"] - 1) < 1e-6
assert hot["T"] < T_peak and hot["R"] < R_min

# Trapped and freely condensing vapour
p_mix = P_GAS + P_VAPOUR
cv_mix = (2.5 * P_GAS + 3.0 * P_VAPOUR) / p_mix
gamma_mix = 1 + 1 / cv_mix
v_mix = turning_volume(P_FAR / p_mix, gamma_mix)
T_mix = T_START * v_mix**(1 - gamma_mix)
R_mix = R_MAX * v_mix**(1 / 3)
T_condensing = T_START * peak_ratio((P_FAR - P_VAPOUR) / P_GAS, GAMMA)
wet = collapse(p_start=p_mix, gamma=gamma_mix)
assert abs(wet["T"] / T_mix - 1) < 1e-6
assert T_mix < T_peak and T_condensing < T_peak

# Sound radiation: missing energy against the far-field acoustic formula
acoustic = collapse(sound=SOUND)
missing = acoustic["work"] - acoustic["stored"]
assert missing > 0 and acoustic["T"] < T_peak and acoustic["R"] > R_min
stiff = collapse(sound=10 * SOUND)
stiff_missing = stiff["work"] - stiff["stored"]
# The wave equation used is first order in Mach number, hence the tolerance
assert abs(stiff["radiated"] / stiff_missing - 1) < 0.05

# Other neglected effects
viscous = collapse(viscosity=VISCOSITY)
tense = collapse(tension=TENSION)
driven = collapse(drive=DRIVE_AMPLITUDE)
assert viscous["T"] < T_peak < tense["T"]
assert driven["T"] > T_peak
combined = collapse(p_start=p_mix, gamma=gamma_mix, sound=SOUND, heat=True,
                    tension=TENSION, viscosity=VISCOSITY)
assert combined["T"] < T_peak


def vibration(T):
    """Energy divided by k_B (K), and entropy divided by k_B."""
    x = VIBRATION_T / T
    return VIBRATION_T / np.expm1(x), x / np.expm1(x) - np.log(-np.expm1(-x))


def vibrating_balance(T):
    e, s = vibration(T)
    e0, s0 = vibration(T_START)
    v = np.exp(-2.5 * np.log(T / T_START) - s + s0)
    return 2.5 * (T - T_START) + e - e0 - ratio * T_START * (1 - v)


T_vibrating = brentq(vibrating_balance, 2 * T_START, T_bound)
assert T_vibrating < T_peak
packing = COVOLUME * P_GAS / (constants.R * T_START) / v_min
gas_sound = np.sqrt(GAMMA * constants.R * T_START / 0.028)
joule = 1e-18  # Pa um3 to J


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Maximum radius", R_MAX, "um")
show("Far pressure", P_FAR / 1e3, "kPa")
show("Initial gas pressure", P_GAS / 1e3, "kPa")
show("Initial temperature", T_START, "K")
show("Heat-capacity ratio", GAMMA, "")
show("Liquid density", DENSITY, "kg/m3")
show("Pressure ratio P", ratio, "")
show("Energy p0*Vm", P_FAR * V_MAX * joule * 1e9, "nJ")
show("Volume ratio v at turning", v_min, "", 5)
show("Compression ratio c", 1 / v_min, "")
show("Minimum radius", R_min, "um")
show("Minimum radius / maximum radius", R_min / R_MAX, "")
show("Peak temperature", T_peak, "K", 5)
show("Peak temperature / initial", T_peak / T_START, "")
show("Peak gas pressure", P_GAS * v_min**(-GAMMA) / 1e6, "MPa")
show("Strong-collapse temperature bound", T_bound, "K", 5)
show("Strong-collapse radius bound", R_bound, "um")
show("Integrated minimum radius", ideal["R"], "um")
show("Integrated peak temperature", ideal["T"], "K", 5)
show("Collapse time", ideal["time"], "us")
show("Largest wall speed", speed_max, "m/s")
show("Initial sound speed in gas", gas_sound, "m/s", 3)
show("Gas conductivity used", CONDUCTIVITY, "W/(m K)")
show("Heat-loss model: peak mean temperature", hot["T"], "K")
show("Heat-loss model: minimum radius", hot["R"], "um")
show("Heat-loss model: heat lost / work by turning", 100 * hot["heat"] / hot["work"], "%", 3)
show("Vapour pressure used", P_VAPOUR / 1e3, "kPa")
show("Trapped vapour: mixture gamma", gamma_mix, "")
show("Trapped vapour: peak temperature", T_mix, "K")
show("Trapped vapour: minimum radius", R_mix, "um")
show("Condensing vapour: peak temperature", T_condensing, "K")
show("Liquid sound speed used", SOUND, "m/s")
show("Sound radiation: peak temperature", acoustic["T"], "K")
show("Sound radiation: minimum radius", acoustic["R"], "um")
show("Energy missing from gas / work", 100 * missing / acoustic["work"], "%", 3)
show("Acoustic formula / missing energy", acoustic["radiated"] / missing, "", 3)
show("Same ratio at ten times sound speed",
     stiff["radiated"] / stiff_missing, "", 4)
show("Viscosity used", VISCOSITY * 1e3, "mPa s")
show("Viscosity alone: peak temperature", viscous["T"], "K")
show("Surface tension used", TENSION * 1e3, "mN/m")
show("Surface tension alone: peak temperature", tense["T"], "K")
show("Drive frequency", DRIVE_FREQUENCY / 1e3, "kHz")
show("Drive amplitude", DRIVE_AMPLITUDE / 1e3, "kPa")
show("Rising drive alone: peak temperature", driven["T"], "K")
show("Vibrational temperature used", VIBRATION_T, "K")
show("Equilibrated vibration: peak temperature", T_vibrating, "K")
show("Molar covolume used", COVOLUME * 1e6, "cm3/mol")
show("Covolume / gas volume at ideal turning", 100 * packing, "%", 3)
show("Combined run: peak mean temperature", combined["T"], "K")
show("Combined run: minimum radius", combined["R"], "um")
print("success")
```

It prints:

```
Maximum radius: 50 um
Far pressure: 100 kPa
Initial gas pressure: 5 kPa
Initial temperature: 298 K
Heat-capacity ratio: 1.4
Liquid density: 1000 kg/m3
Pressure ratio P: 20
Energy p0*Vm: 52.36 nJ
Volume ratio v at turning: 0.0041535
Compression ratio c: 240.8
Minimum radius: 8.037 um
Minimum radius / maximum radius: 0.1607
Peak temperature: 2672.1 K
Peak temperature / initial: 8.967
Peak gas pressure: 10.79 MPa
Strong-collapse temperature bound: 2682 K
Strong-collapse radius bound: 8.012 um
Integrated minimum radius: 8.037 um
Integrated peak temperature: 2672.1 K
Collapse time: 4.85 us
Largest wall speed: 46.68 m/s
Initial sound speed in gas: 352 m/s
Gas conductivity used: 0.026 W/(m K)
Heat-loss model: peak mean temperature: 1968 K
Heat-loss model: minimum radius: 4.102 um
Heat-loss model: heat lost / work by turning: 29.9 %
Vapour pressure used: 3.2 kPa
Trapped vapour: mixture gamma: 1.371
Trapped vapour: peak temperature: 1633 K
Trapped vapour: minimum radius: 10.85 um
Condensing vapour: peak temperature: 2595 K
Liquid sound speed used: 1500 m/s
Sound radiation: peak temperature: 2484 K
Sound radiation: minimum radius: 8.542 um
Energy missing from gas / work: 7.85 %
Acoustic formula / missing energy: 1.04
Same ratio at ten times sound speed: 1.004
Viscosity used: 0.9 mPa s
Viscosity alone: peak temperature: 2638 K
Surface tension used: 72 mN/m
Surface tension alone: peak temperature: 2773 K
Drive frequency: 25 kHz
Drive amplitude: 100 kPa
Rising drive alone: peak temperature: 3655 K
Vibrational temperature used: 3400 K
Equilibrated vibration: peak temperature: 2280 K
Molar covolume used: 40 cm3/mol
Covolume / gas volume at ideal turning: 1.94 %
Combined run: peak mean temperature: 1126 K
Combined run: minimum radius: 7.298 um
success
```
